The binding threshold of one attractive site on a simple cubic lattice

**A trap that is not there**

Take a particle hopping on a simple cubic lattice with hopping magnitude t = 0.25 eV, and lower the energy of one site by 0.50 eV. A periodic supercell of 4 × 4 × 4 sites, solved at zero wavevector, gives a state 12.8 meV below the edge of the perfect band. It looks like a shallow trap. In the infinite crystal this site binds nothing: binding requires a strength above 3.96 t, here 0.989 eV. Without that threshold, an effect of the finite cell is read as a defect level.

The cure is an equation for the bound state in the infinite lattice, which two sites suffice to introduce.

**Two sites by hand**

Let two sites be joined by the matrix element −t, with t > 0. Add t to both site energies, so that the lowest level of the unperturbed pair is zero, and lower site 0 by U > 0. For a state of energy −δ the amplitudes obey

(t − U)ψ₀ − tψ₁ = −δψ₀
tψ₁ − tψ₀ = −δψ₁

The unperturbed modes are φ₊ = ψ₀ + ψ₁, with energy 0, and φ₋ = ψ₀ − ψ₁, with energy 2t. Adding the two equations, and then subtracting them, gives

−Uψ₀ = −δφ₊, so φ₊ = Uψ₀/δ
2tφ₋ − Uψ₀ = −δφ₋, so φ₋ = Uψ₀/(2t + δ)

Each mode is driven by the same source Uψ₀. Since ψ₀ = (φ₊ + φ₋)/2, dividing by Uψ₀ leaves

1/U = ½[1/δ + 1/(2t + δ)]

The right side is the average of 1/(mode energy + δ). For U = 3t/2 the left side is 2/(3t), and δ = t gives ½(1 + 1/3)/t = 2/(3t), as required. The second amplitude equation then gives ψ₁ = ψ₀/2, so site 0 carries the weight 1/(1 + 1/4) = 0.8.

As δ → 0 the term 1/(2δ) grows without limit, so a root exists for every U > 0, however small. This happens because one of only two modes sits at zero energy. Whether it survives in an infinite crystal depends on how many modes lie close to zero.

**The general condition**

Now take N sites of a periodic simple cubic lattice with spacing a, nearest-neighbour element −t and one site lowered by U. With energies measured from the band bottom, the plane-wave energies are

ε(k) = 2t[3 − cos(kₓa) − cos(k_y a) − cos(k_z a)]

They run from 0 to 12t. On an infinite lattice the sign of the hopping does not matter: reversing the amplitude on alternate sites changes that sign and leaves the site energies alone. This is why the threshold is quoted in units of the hopping magnitude.

Define φ(k) = Σ_r exp(−ik·r)ψ(r), so that ψ(r) = (1/N)Σ_k exp(ik·r)φ(k). The Schrödinger equation for energy −δ becomes

[ε(k) + δ]φ(k) = Uψ(0)

If ψ(0) were zero, every φ(k) would vanish, because ε + δ > 0. Hence ψ(0) ≠ 0, and division is safe:

ψ(r) = Uψ(0) (1/N)Σ_k exp(ik·r)/[ε(k) + δ]

Setting r = 0 and letting N → ∞ gives the Koster-Slater condition for this model:

U g(δ) = 1, where g(δ) = ⟨1/(ε + δ)⟩

The angle brackets denote the average over the Brillouin zone.

**Why there is a threshold**

Each term of the average falls as δ rises, so g(δ) falls steadily, and it tends to zero at large δ. Its largest value is the limit δ → 0. Near k = 0, 1 − cos(x) ≈ x²/2 gives ε ≈ ta²k². The dangerous part of g(0) is therefore

∫ k² dk/(ta²k²) = ∫ dk/(ta²)

which is finite at small k. The zero-energy mode has too little phase space around it to make the average diverge. A root therefore needs 1/U < g(0):

U > U_c, with U_c = 1/g(0)

The root is unique because g is monotonic. At U = U_c itself the formal state has φ ∝ 1/k² near k = 0. Its norm contains ∫ k² dk/k⁴, which diverges, so it is not a bound state.

In one and two dimensions the corresponding integrals, ∫ dk/k² and ∫ dk/k, diverge at small k. There every attractive site binds, and no threshold exists.

**Reducing the average to one integral**

For positive x, 1/x = ∫₀^∞ exp(−xs) ds. Put x = ε + δ. Since ε is a sum over three directions, the exponential is a product and its average factorizes. Each factor follows from I₀(z) = (1/2π)∫ exp(z cos θ) dθ over one period, where I₀ is the modified Bessel function:

⟨exp[−2ts(1 − cos θ)]⟩ = exp(−2ts)I₀(2ts)

Thus

g(δ) = ∫₀^∞ exp(−δs)[exp(−2ts)I₀(2ts)]³ ds

At large s, small angles dominate each factor, and the Gaussian integral gives

(1/2π)∫ exp(−tsθ²) dθ = (4πts)^(−1/2)

At threshold the integrand therefore falls only as s^(−3/2). Stopping at s = S loses about

∫_S^∞ (4πts)^(−3/2) ds = 2S^(−1/2)(4πt)^(−3/2)

For S = 100/t this is 1.78 % of g(0). The substitution s = u², ds = 2u du, turns the tail into one proportional to u^(−2). A further map u = (1 − x)/x, with |du| = dx/x², makes the integrand finite at the far end, x → 0, and ordinary quadrature works.

The result is

t g(0) = 0.252731
U_c/t = 1/0.252731 = 3.9568

A direct average over midpoint meshes in the Brillouin zone confirms it. With n points per direction, the unresolved region around k = 0 has radius of order 1/n and causes an error of order 1/n. Twice the average for n = 120 minus that for n = 60 cancels this error and gives 0.252731 again.

**The algorithm**

1. Compute g(0) from the Bessel integral.
2. If U g(0) ≤ 1, report that there is no bound state.
3. Otherwise find the root of U g(δ) − 1 between δ = 0 and δ = U.

The bracket is safe. At δ = 0 the function is positive. At δ = U it is negative, because ε + U exceeds U everywhere except at k = 0, so that g(U) < 1/U.

**Two limits of the depth**

Just above threshold, subtract the two averages:

g(0) − g(δ) = ⟨δ/[ε(ε + δ)]⟩

For small δ the main contribution comes from small k, where ε ≈ ta²k². The Brillouin-zone average is a³∫ d³k/(2π)³, and the angular integral gives 4π. Hence

g(0) − g(δ) ≈ (a³/2π²)∫₀^∞ k² dk δ/[ta²k²(ta²k² + δ)]
= (aδ/2π²t)∫₀^∞ dk/(ta²k² + δ)
= (aδ/2π²t) × π/[2a√(tδ)]
= √δ/(4πt^(3/2))

Putting g(δ) = 1/U and g(0) = 1/U_c, and squaring, gives

δ ≈ 16π²t³(1/U_c − 1/U)²

The level leaves the band quadratically in the excess strength. Relative to the full root, this law errs by 0.93 % at U = 1.01 U_c and by 0.10 % at 1.001 U_c.

For U much larger than the bandwidth, set x = δ + 6t, where 6t is the mean of ε. The variance of ε is 3 × (2t)² × ½ = 6t², so expanding the average gives

1/U ≈ (1/x)(1 + 6t²/x²)

To leading order x = U in the correction term, and therefore

δ ≈ U − 6t + 6t²/U

The particle then sits almost entirely on the site. The last term is the second-order lowering from its six neighbours.

**Weight and extent**

Normalization requires 1 = Σ_r|ψ(r)|² = U²|ψ(0)|²⟨1/(ε + δ)²⟩. The average equals −g′(δ), so the weight on the impurity site is

Z = |ψ(0)|² = 1/(U²|g′(δ)|)

Differentiating g(δ) = 1/U with respect to U gives g′ dδ/dU = −1/U², and hence Z = dδ/dU. Near threshold |g′| ≈ 1/(8πt^(3/2)√δ), so Z falls to zero as √δ: a barely bound particle is mostly elsewhere.

For the decay along an axis, keep the transverse wavevector fixed and call its energy ε⊥. Away from the impurity plane, the amplitude f_n on plane n obeys

(2t + ε⊥ + δ)f_n = t(f_(n+1) + f_(n−1))

The decaying solution exp(−κna) requires 2t cosh(κa) = 2t + ε⊥ + δ. The slowest decay has ε⊥ = 0 and dominates far away:

cosh(κa) = 1 + δ/(2t)

The range of transverse wavevectors that contributes shrinks with distance and adds a factor 1/n.

**A hole trap in numbers**

Consider a hole at an isovalent impurity on the nitrogen sublattice of gallium nitride. Such an impurity has no net charge relative to the atom it replaces, so the hole sees no long-range Coulomb attraction from it. All energies are hole energies; a site attractive to holes has a raised electron level. The rough inputs are a = 0.28 nm, t = 0.25 eV and U = 1.25 eV.

Comparing ta²k² with ħ²k²/(2m) gives m = ħ²/(2ta²), or 1.94 electron masses. The threshold is 3.9568 × 0.25 eV = 0.989 eV, so U = 5t binds. The root is δ = 0.1002 eV, and diagonalizing a lattice of 24³ sites gives the same depth to these digits. The near-threshold law gives

δ ≈ 16π²(0.25 eV)³(1/0.9892 − 1/1.25)² eV⁻² = 0.110 eV

This is about 10 % above the root: at 26 % over threshold, the law is already only a fair estimate.

The site weight is 0.609. The Schrödinger equation at the impurity site, (6t − U)ψ₀ − 6tψ₁ = −δψ₀, gives the amplitude on a neighbour:

ψ₁/ψ₀ = (1.50 − 1.25 + 0.1002)/1.50 = 0.233

Along an axis cosh(κa) = 1 + 0.1002/0.50 = 1.200, so 1/κ = 0.45 nm.

**What the supercell does**

In a periodic cell of L³ sites at zero wavevector, the average is a finite sum. Separating its k = 0 term gives

1/U = 1/(L³δ) + (1/L³)Σ′ 1/(ε + δ)

The prime omits k = 0. As with two sites, the first term forces a root for every U > 0. Below threshold δ shrinks as 1/L³, faster than the lowest nonzero ε, which shrinks as 1/L². The remaining sum then tends to g(0), short by an amount of order 1/L for the omitted region around k = 0:

1/(L³δ) ≈ 1/U − g(0) + C/L

For the site with U = 0.50 eV, the false depths are 12.8, 0.543, 0.165 and 0.070 meV for L = 4, 12, 18 and 24. Extrapolating 1/(L³δ) linearly in 1/L from L = 12 and 24, with unrounded depths, gives U_c = 3.955 t. This is within 0.1 % of the infinite-lattice value, although no cell used contains a site strong enough to bind.

A true trap is also distorted. For U = 1.25 eV the 4³ cell gives 0.143 eV, 43 % deeper than the infinite lattice. The finite sum equals the infinite-lattice response at the impurity plus the responses at all its periodic images. For δ > 0 these are positive, since hopping paths from site to site all contribute with the same sign, so the root moves deeper. The images are 1.12 nm apart, only 2.5 decay lengths.

**How far to trust the example**

The spacing is close to the cube root of the crystal volume per nitrogen atom. The mass is towards the heavy end of a rough range of one to two electron masses for heavy holes in GaN; along some directions the crystal also has much lighter holes, which the model leaves out. The real crystal is wurtzite, with several coupled valence bands spanning more than the model's 3.0 eV, and U was not calculated for any particular impurity. The depth of 0.10 eV is thus a model result and no prediction of a measured level. The following changes are made one at a time, with all other inputs fixed; their own inputs are rough too.

*Anisotropic mass.* Hoppings of 0.35, 0.20 and 0.20 eV keep the bandwidth but lower the threshold to 0.965 eV and deepen the trap to 0.113 eV. The direction is general for a fixed sum of hoppings. The function 1/(ε + δ) is convex in them, so averaging over permutations of the axes shows that equal hoppings give the smallest g and the highest threshold. The fixed sum matters. Making one direction lighter while the other two hoppings stay at 0.25 eV works the other way: a third hopping of 0.35 eV reduces the depth to 0.032 eV, and one of 0.50 eV raises the threshold to 1.27 eV, so the trap is lost.

*Finite range.* An extra attraction of 0.05 eV on each neighbour deepens the trap to 0.110 eV. First-order theory gives a gain of 6 × 0.05 × 0.609 × 0.233² ≈ 0.010 eV.

*Conduction-band mixing.* On the hole scale, place one conduction orbital at −G, with G = 3.4 eV, and couple it to the impurity site by c = 0.40 eV. Its amplitude χ obeys −Gχ + cψ₀ = −δχ, so χ = cψ₀/(G − δ). Substitution into the site equation replaces U by U − c²/(G − δ). The depth falls to 0.072 eV.

*Lattice relaxation.* Let the surrounding atoms, treated classically, deepen the site by q at an elastic cost q²/(4S). A fully localized hole gains q, so its best choice is q = 2S and its net gain is S. For the actual hole, minimize q²/(4S) − δ(U + q). Since dδ/dU = Z, the minimum has q = 2SZ. With S = 0.30 eV the solution is Z = 0.850 and q = 0.51 eV, and the net depth rises to 0.271 eV. With the inputs chosen here this is the largest of the changes. Deepening the site raises its weight Z from 0.609 to 0.850, and by q = 2SZ a larger weight in turn favours a deeper site.

*Temperature.* Let the trap hold at most one hole, in either of two spin states, and let the free holes be dilute. With hole chemical potential μ, the ratio of filled to empty traps is 2exp[(μ + δ)/k_BT], while the free-hole density is p = N_v exp(μ/k_BT). Half filling therefore needs

p = ½N_v exp(−δ/k_BT)

At 300 K, k_BT = 0.02585 eV and the model band has N_v = 6.9 × 10¹⁹ cm⁻³, which gives p = 7.2 × 10¹⁷ cm⁻³. At 5 × 10¹⁷ cm⁻³ free holes, 41 % of the traps are filled. This holds for the depth of 0.100 eV and is sensitive to it: the same formula with 0.072 eV, the depth found with conduction-band mixing, gives 19 %.

*Electric field.* A field F lets the hole tunnel out through a barrier that falls linearly. The semiclassical exponent is 2∫κ dx = (2/eF)∫₀^δ κ(E) dE, where e is the elementary charge and κ(E) is the decay constant at depth E. At 1 MV/cm it is 3.0. With δ/h as a rough attempt rate, the trap empties in about 0.8 ps. At 3 MV/cm, roughly the breakdown regime of GaN, the exponent is 1.0; the semiclassical estimate is then good only to order of magnitude. It gives an emptying time near 0.1 ps, too short for the site to hold a hole. This is for the unrelaxed depth of 0.10 eV, and the exponent grows roughly as δ^(3/2). With the distortion found above frozen in place, the level lies 0.49 eV below the band, the exponent at 3 MV/cm is about 10, and the hole stays for hundreds of picoseconds. The thermal filling above therefore applies to regions of low field.

With the inputs chosen, these changes take the example from no trap at all, when one hopping is raised to 0.50 eV, to a depth of 0.27 eV with lattice relaxation. That is not its full uncertainty. At fixed a and U the threshold scales as 1/m: a mass of 1.8 electron masses gives 0.053 eV, and below 1.944 × 0.9892/1.25 = 1.54, well inside the range quoted above, the site binds nothing. The lattice matters as much. The nitrogen sites of wurtzite are close to hexagonal close packed, with twelve neighbours; such a lattice with the same mass and site density has a hopping of 0.099 eV, a threshold of 0.885 eV and a depth of 0.21 eV. The number 3.96 itself belongs to the ideal problem: a simple cubic lattice, equal nearest-neighbour hoppings and one altered site. The numerical output lists the main values to more digits.

Computed values

```
g(0) times t, Bessel integral: 0.2527310
g(0) times t, extrapolated k mesh: 0.2527314
threshold Uc/t: 3.95678
share of g(0) lost by cutoff s = 100/t: 1.78 %
error of quadratic law at U = 1.01 Uc: 0.934 %
error of quadratic law at U = 1.001 Uc: 0.097 %
input lattice spacing a: 0.28 nm
input hopping t: 0.25 eV
input site strength U: 1.25 eV
effective mass: 1.944 electron masses
bandwidth 12t: 3.00 eV
threshold Uc: 0.9892 eV
trap depth: 0.10020 eV
trap depth, 24^3-site diagonalization: 0.10020 eV
trap depth, quadratic law: 0.10977 eV
weight on impurity site: 0.6086
neighbour/site amplitude ratio: 0.2335
decay length 1/kappa along axis: 0.4495 nm
weak site strength (below threshold): 0.50 eV
false depth of weak site, 4^3 sites: 12.8046 meV
false depth of weak site, 12^3 sites: 0.5432 meV
false depth of weak site, 18^3 sites: 0.1649 meV
false depth of weak site, 24^3 sites: 0.0704 meV
Uc/t extrapolated from these supercells: 3.9548
depth for U = 1.25 eV in 4^3 sites: 0.14310 eV
uneven hoppings: 0.35, 0.20, 0.20 eV
threshold, uneven hoppings: 0.9654 eV
depth, uneven hoppings: 0.11321 eV
attraction on each of six neighbours: 0.05 eV
depth with neighbour attraction: 0.11039 eV
first-order gain from neighbours: 0.00995 eV
gap and conduction-orbital coupling: 3.40, 0.40 eV
depth with conduction-orbital mixing: 0.07222 eV
relaxation energy S of fully localized hole: 0.30 eV
site deepening q by relaxation: 0.5103 eV
depth with relaxation: 0.2714 eV
site weight with relaxation: 0.8504
temperature and kT: 300 K, 0.02585 eV
effective density of band states: 6.938e+19 cm^-3
free-hole density for half filling: 7.194e+17 cm^-3
trap filling at 5.0e+17 cm^-3 free holes: 0.410
tunnelling exponent at 1 MV/cm: 2.991
tunnelling exponent at 3 MV/cm: 0.997
rough emptying time at 1 MV/cm: 0.82 ps
```
